# Exchange-driven gap shrinkage: the cube-root law and its first correction: verification in Python

```python
"""Exchange-driven gap shrinkage of a 3D degenerate electron-hole gas.

Result under test: D = e^2 kF/(pi^2 eps0 epsr) = C n^(1/3),
kF = (3 pi^2 n)^(1/3), for bare exchange at T = 0 in two isotropic bands.
n: density of electrons and of holes; D > 0 means a smaller gap.
Internal units: nm, eV; densities in nm^-3 (1e18 cm^-3 = 1e-3 nm^-3).
Also sized: temperature, screening, valence degeneracy, permittivity.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, spherical_jn

pi = np.pi
COULOMB = sc.e / (4 * pi * sc.epsilon_0) * 1e9          # eV nm
KINETIC = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # eV nm^2
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9    # nm
KB = sc.k / sc.e                                        # eV/K
HC = sc.h * sc.c / sc.e * 1e9                           # eV nm

# Rough typical values for a bulk InGaAsP amplifier near 1550 nm
gap, m_e, m_h, m_l = 0.80, 0.045, 0.45, 0.055
eps_r, eps_fast = 13.9, 11.6
density, temperature = 2e-3, 300.0
coul = COULOMB / eps_r
NODES, WEIGHTS = np.polynomial.legendre.leggauss(800)


def fermi_k(n):
    return (3 * pi**2 * n) ** (1 / 3)


def edge_shift(n):
    """Derived exchange shift of one band edge, as a positive energy."""
    return 2 * coul * fermi_k(n) / pi


def shape(x):
    """Dimensionless exchange function, also the static Lindhard function."""
    x = np.asarray(x, dtype=float)
    near = np.abs(x - 1) < 1e-12
    y = np.where(near, 0.5, x)
    val = 0.5 + (1 - y**2) / (4 * y) * np.log(np.abs((1 + y) / (1 - y)))
    return np.where(near, 0.5, val)


def thermal_gas(n, mass, temp):
    """Fermi occupation on a radial grid at fixed density."""
    a, kt = KINETIC / mass, KB * temp
    ef = a * fermi_k(n) ** 2
    kmax = np.sqrt((ef + 40 * kt) / a)
    k, w = kmax * (NODES + 1) / 2, kmax * WEIGHTS / 2

    def excess(mu):
        return np.sum(w * k**2 * expit((mu - a * k**2) / kt)) / pi**2 / n - 1

    mu = brentq(excess, -40 * kt, ef + 5 * kt, xtol=1e-14)
    f = expit((mu - a * k**2) / kt)
    slope = f * (1 - f) * 2 * a * k / kt                # -df/dk
    return dict(k=k, w=w, f=f, slope=slope, mu=mu, a=a, kt=kt,
                mass=mass, integral=np.sum(w * f))


def response(q, gases):
    """q^2 (epsilon(q) - 1) from static Lindhard screening, nm^-2."""
    total = np.zeros_like(q)
    for g in gases:
        table = shape(q[:, None] / (2 * g["k"][None, :]))
        weight = g["w"] * g["k"] * g["slope"]
        total += 4 * g["mass"] / (pi * eps_r * BOHR) * (table @ weight)
    return total


U = (NODES + 1) / 2
Q_GRID = 0.5 * U / (1 - U)
Q_WEIGHT = 0.5 * WEIGHTS / 2 / (1 - U) ** 2


def hole_integral(q2):
    """Integral over q of 1 - 1/epsilon(q)."""
    return np.sum(Q_WEIGHT * q2 / (Q_GRID**2 + q2))


def screened_shrinkage(n, temp):
    """Screened exchange and Coulomb-hole parts of the gap shrinkage."""
    gases = [thermal_gas(n, m, temp) for m in (m_e, m_h)]
    sx = 0.0
    for g in gases:
        eps = 1 + response(g["k"], gases) / g["k"] ** 2
        sx += 2 * coul / pi * np.sum(g["w"] * g["f"] / eps)
    ch = 2 * coul / pi * hole_integral(response(Q_GRID, gases))
    return sx, ch


def bare_thermal(n, temp):
    return sum(2 * coul / pi * thermal_gas(n, m, temp)["integral"]
               for m in (m_e, m_h))


def exponent(func, n):
    h = 0.05
    up, down = func(n * np.exp(h)), func(n * np.exp(-h))
    return np.log(up / down) / (2 * h)


# Explicit sum over plane-wave states in a box of side 1 nm.
# Differences between fillings remove the constant from the omitted k = 0.
axis = np.arange(-48, 49)
r2 = (axis[:, None, None]**2 + axis[None, :, None]**2
      + axis[None, None, :]**2).ravel()
counts, sums = [], []
for radius in (12, 24, 48):
    chosen = r2[r2 <= radius**2]
    counts.append(len(chosen))
    k2 = (2 * pi) ** 2 * chosen[chosen > 0]
    sums.append(np.sum(4 * pi * coul / k2))
for i in (0, 1):
    direct = sums[i + 1] - sums[i]
    derived = edge_shift(2 * counts[i + 1]) - edge_shift(2 * counts[i])
    assert abs(direct / derived - 1) < 0.01  # discrete-shell noise
box_exponent = (np.log((sums[2] - sums[1]) / (sums[1] - sums[0]))
                / (np.log(counts[2] / counts[0]) / 2))
assert abs(box_exponent - 1 / 3) < 0.005


# Exchange at any k: solid-angle integral of chord lengths in the unit sphere
def chord_exchange(x):
    if x <= 1:
        def length(c):
            return -x * c + np.sqrt(max(0.0, 1 - x**2 * (1 - c**2)))
        return quad(length, -1, 1, points=[0.0])[0] / 2
    edge = -np.sqrt(1 - 1 / x**2)
    return quad(lambda c: 2 * np.sqrt(max(0.0, 1 - x**2 * (1 - c**2))),
                -1, edge)[0] / 2


for x in (0.01, 0.5, 1.0, 1.5):
    assert abs(chord_exchange(x) - float(shape(x))) < 1e-6

# Real-space exchange hole with a Yukawa interaction
eta = 0.3
real_space = quad(lambda r: np.exp(-eta * r) * spherical_jn(1, r),
                  0, 120, limit=300)[0]
assert abs(real_space - (1 - eta * np.arctan(1 / eta))) < 1e-7

# Degenerate and dilute thermal limits
cold = thermal_gas(density, m_e, 30.0)
t_ratio = cold["kt"] / (cold["a"] * fermi_k(density) ** 2)
loss = 1 - cold["integral"] / fermi_k(density)
assert abs(loss / (pi**2 / 12 * t_ratio**2) - 1) < 0.05
dilute = thermal_gas(1e-7, m_h, 300.0)
classical = pi**2 * 1e-7 * 2 * dilute["a"] / dilute["kt"]
assert abs(dilute["integral"] / classical - 1) < 1e-3

# Thermal Lindhard response against its defining sum over states
electron = thermal_gas(density, m_e, temperature)
hole = thermal_gas(density, m_h, temperature)
xk, wk = np.polynomial.legendre.leggauss(240)
xc, wc = np.polynomial.legendre.leggauss(100)
for g in (electron, hole):
    q = 0.3
    top = g["k"][-1] + q
    kk, cc = (top * (xk + 1) / 2)[:, None], xc[None, :]
    e_minus = g["a"] * (kk**2 + q**2 / 4 - kk * q * cc)
    e_plus = g["a"] * (kk**2 + q**2 / 4 + kk * q * cc)
    diff = (expit((g["mu"] - e_minus) / g["kt"])
            - expit((g["mu"] - e_plus) / g["kt"])) / (e_plus - e_minus)
    pol = np.sum((top * wk / 2)[:, None] * wc * kk**2 * diff) / (2 * pi**2)
    lind = response(np.array([q]), [g])[0]
    assert abs(4 * pi * coul * pol / lind - 1) < 1e-4

# Coulomb-hole grid and the high-density limit of long-wave static screening
assert abs(hole_integral(0.3**2) / (pi * 0.3 / 2) - 1) < 1e-6


def screened_ratio(s):
    sx = quad(lambda x: x**2 / (x**2 + s**2), 0, 1, points=[s])[0]
    ch = quad(lambda x: 1 / (x**2 + 1), 0, np.inf)[0] * s / 2
    return sx + ch


s = 0.02
assert abs(screened_ratio(s) - (1 - pi * s / 4 + s**2)) < 1e-5
s = 0.8
assert abs(screened_ratio(s)
           - (1 - s * np.arctan(1 / s) + pi * s / 4)) < 1e-8

# Heavy-hole projector averaged over directions, spin 3/2
jz = np.diag([1.5, 0.5, -0.5, -1.5])
jp = np.diag(np.sqrt([3.0, 4.0, 3.0]), 1)
jx, jy = (jp + jp.T) / 2, (jp - jp.T) / 2j
average = np.zeros((4, 4), dtype=complex)
xa, wa = np.polynomial.legendre.leggauss(8)
for c, w in zip(xa, wa):
    for phi in 2 * pi * np.arange(12) / 12:
        sn = np.sqrt(1 - c**2)
        j = sn * np.cos(phi) * jx + sn * np.sin(phi) * jy + c * jz
        average += w / 24 * (j @ j - np.eye(4) / 4) / 2
assert np.allclose(average, np.eye(4) / 2, atol=1e-12)

# Worked example
kf = fermi_k(density)
one = edge_shift(density)
total = 2 * one
coefficient = total / (density * 1e21) ** (1 / 3)       # eV cm
si_value = (sc.e * kf * 1e9 / (pi**2 * sc.epsilon_0 * eps_r))
assert abs(si_value / total - 1) < 1e-10
ef_e, ef_h = KINETIC * kf**2 / m_e, KINETIC * kf**2 / m_h
k_heavy = kf / (1 + (m_l / m_h) ** 1.5) ** (1 / 3)
k_light = k_heavy * np.sqrt(m_l / m_h)
hole_share = (k_heavy + k_light) / (2 * kf)
kappa0 = np.sqrt(4 * kf * (m_e + m_h) / (pi * eps_r * BOHR))
kappa_t = np.sqrt(response(np.array([1e-4]), [electron, hole])[0])
sx, ch = screened_shrinkage(density, temperature)
sx_c, ch_c = screened_shrinkage(density, 30.0)

print(f"input gap: {gap:.2f} eV")
print(f"input masses e, hh, lh: {m_e}, {m_h}, {m_l} m0")
print(f"input permittivity, static / fast: {eps_r} / {eps_fast}")
print(f"input density: {density*1e21:.1e} cm^-3")
print(f"input temperature: {temperature:.0f} K")
print(f"exponent from box state sums: {box_exponent:.4f}")
print(f"spacing n^(-1/3): {density**(-1/3):.2f} nm")
print(f"Coulomb energy at spacing: {1e3*coul*density**(1/3):.1f} meV")
print(f"edge shift / that energy: {one/(coul*density**(1/3)):.3f}")
print(f"Fermi wavevector: {kf:.4f} nm^-1")
print(f"exchange shift of one edge: {1e3*one:.1f} meV")
print(f"gap shrinkage D, bare exchange: {1e3*total:.1f} meV")
print(f"coefficient C: {coefficient:.2e} eV cm")
print(f"shrinkage at kF: {1e3*total*float(shape(1.0)):.1f} meV")
print(f"shifted gap: {gap-total:.3f} eV")
print(f"gap wavelength before: {HC/gap:.0f} nm")
print(f"gap wavelength after: {HC/(gap-total):.0f} nm")
for n in (1e-3, 2e-3, 4e-3):
    full = sum(screened_shrinkage(n, temperature))
    print(f"n={n*1e21:.0e} cm^-3: law {2e3*edge_shift(n):.1f} meV,"
          f" screened 300 K {1e3*full:.1f} meV")
print(f"Fermi energy, electrons (parabolic band): {1e3*ef_e:.1f} meV")
print(f"Fermi energy, holes: {1e3*ef_h:.1f} meV")
print(f"parabolic band filling, sum at T=0: {1e3*(ef_e+ef_h):.1f} meV")
print(f"thermal energy kT: {1e3*KB*temperature:.1f} meV")
for name, g in (("electron", electron), ("hole", hole)):
    print(f"{name} bare exchange at 300 K:"
          f" {2e3*coul/pi*g['integral']:.1f} meV")
bt = bare_thermal(density, temperature)
print(f"sum of bare exchange at 300 K: {1e3*bt:.1f} meV")
ex_bare = exponent(lambda n: bare_thermal(n, temperature), density)
print(f"local exponent, bare exchange 300 K: {ex_bare:.3f}")
print(f"screening kappa/kF at T=0: {kappa0/kf:.2f}")
print(f"screening kappa/kF at 300 K: {kappa_t/kf:.2f}")
print(f"screened exchange at 300 K: {1e3*sx:.1f} meV")
print(f"Coulomb-hole part at 300 K: {1e3*ch:.1f} meV")
print(f"screened total at 300 K: {1e3*(sx+ch):.1f} meV")
ex_full = exponent(lambda n: sum(screened_shrinkage(n, temperature)), density)
print(f"local exponent, screened 300 K: {ex_full:.3f}")
print(f"screened exchange at 30 K: {1e3*sx_c:.1f} meV")
print(f"Coulomb-hole part at 30 K: {1e3*ch_c:.1f} meV")
print(f"screened total at 30 K: {1e3*(sx_c+ch_c):.1f} meV")
ex_cold = exponent(lambda n: sum(screened_shrinkage(n, 30.0)), density)
print(f"local exponent, screened 30 K: {ex_cold:.3f}")
print(f"hole share with hh-lh degeneracy: {hole_share:.3f}")
print(f"D with that hole share, T=0: {1e3*one*(1+hole_share):.1f} meV")
print(f"D with fast permittivity: {1e3*total*eps_r/eps_fast:.1f} meV")
print("tests ok")
```

Running it gives:

```
input gap: 0.80 eV
input masses e, hh, lh: 0.045, 0.45, 0.055 m0
input permittivity, static / fast: 13.9 / 11.6
input density: 2.0e+18 cm^-3
input temperature: 300 K
exponent from box state sums: 0.3313
spacing n^(-1/3): 7.94 nm
Coulomb energy at spacing: 13.1 meV
edge shift / that energy: 1.969
Fermi wavevector: 0.3898 nm^-1
exchange shift of one edge: 25.7 meV
gap shrinkage D, bare exchange: 51.4 meV
coefficient C: 4.08e-08 eV cm
shrinkage at kF: 25.7 meV
shifted gap: 0.749 eV
gap wavelength before: 1550 nm
gap wavelength after: 1656 nm
n=1e+18 cm^-3: law 40.8 meV, screened 300 K 29.1 meV
n=2e+18 cm^-3: law 51.4 meV, screened 300 K 37.9 meV
n=4e+18 cm^-3: law 64.8 meV, screened 300 K 48.7 meV
Fermi energy, electrons (parabolic band): 128.6 meV
Fermi energy, holes: 12.9 meV
parabolic band filling, sum at T=0: 141.5 meV
thermal energy kT: 25.9 meV
electron bare exchange at 300 K: 24.7 meV
hole bare exchange at 300 K: 7.8 meV
sum of bare exchange at 300 K: 32.5 meV
local exponent, bare exchange 300 K: 0.519
screening kappa/kF at T=0: 1.48
screening kappa/kF at 300 K: 0.89
screened exchange at 300 K: 9.5 meV
Coulomb-hole part at 300 K: 28.3 meV
screened total at 300 K: 37.9 meV
local exponent, screened 300 K: 0.371
screened exchange at 30 K: 6.6 meV
Coulomb-hole part at 30 K: 36.7 meV
screened total at 30 K: 43.3 meV
local exponent, screened 30 K: 0.290
hole share with hh-lh degeneracy: 0.665
D with that hole share, T=0: 42.8 meV
D with fast permittivity: 61.6 meV
tests ok
```
